# Why Patchy Schottky Contacts Show Temperature-Dependent Barriers and Ideality Above One: test program

```python
# Inhomogeneous Schottky barrier, J = A* T^2 exp(-phi_ap/kT)(exp(V/kT)-1), 1/n = 1 - dphi_ap/dV.
# Tested: Gaussian spread (mean phi0, width sig): phi_ap = phi0 - sig^2/(2kT); n != 1 needs bias
# dependence; pinch-off of a disc patch (radius R, barrier phi0-Delta) when kappa = F R/Delta < 1.
# eta = eps/(qN), xi = Ec-EF in bulk, psi = phi0-xi-V-kT, F = sqrt(2psi/eta), W = eta F,
# a = (psi/eta)^(1/3), gamma = 3(Delta R^2/4)^(1/3), zd = (Delta R^2/F)^(1/3), Gam = zd/W.
# Dipole limit: lowering gamma*a, area 4 pi gamma kT/(9a^2). Units eV (=V), nm, K.
import numpy as np, sympy as sy
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy import constants as C
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.interpolate import CubicSpline
from scipy.special import ndtr

kB = C.k/C.e
epsr, N, phi0, V0 = 12.0, 1e16, 0.80, 0.20
eta = epsr*C.epsilon_0/(C.e*N*1e6)*1e18
def Nc(T): return 2*(2*np.pi*C.m_e*C.k*T/C.h**2)**1.5*1e-6
def env(T, V):
    kT = kB*T; xi = kT*np.log(Nc(T)/N); psi = phi0-xi-V-kT; F = np.sqrt(2*psi/eta)
    return kT, xi, psi, F, eta*F, (psi/eta)**(1/3)

# Richardson constant from the momentum integral
Astar = 4*np.pi*C.e*C.m_e*C.k**2/C.h**3*1e-4
g0 = quad(lambda u: np.exp(-u*u/2), -np.inf, np.inf)[0]; g1 = quad(lambda u: u*np.exp(-u*u/2), 0, np.inf)[0]
assert abs(C.e*2/C.h**3*(C.m_e*C.k)**2/C.m_e*g0**2*g1*1e-4/Astar-1) < 1e-8
print(f"inputs: m=m_e, eps_r={epsr}, N={N:.0e} cm^-3, phi0={phi0} eV, V={V0} V")
print(f"A* = {Astar:.2f} A cm^-2 K^-2, eta = {eta:.0f} nm^2/V, Nc(300 K) = {Nc(300.):.3e} cm^-3")

# ---- Gaussian distribution, by quadrature
def phi_quad(b, mean, s, lo=-30.0):
    num = quad(lambda x: np.exp(-x*x/2-b*s*x), lo, 15, points=[max(-b*s, lo+0.1), 0.5], epsabs=0, epsrel=1e-12, limit=200)[0]
    den = quad(lambda x: np.exp(-x*x/2), lo, 15, points=[0.0], epsabs=0, epsrel=1e-12, limit=200)[0]
    return mean-np.log(num/den)/b
sig, rho2, rho3, mcut = 0.06, 0.02, -0.004, 3.0
print(f"(a) sigma={sig} eV, rho2={rho2}, rho3={rho3} V, cut-off m={mcut}")
for T in (100., 200., 300.):
    b = 1/(kB*T); pa = phi_quad(b, phi0, sig)
    assert abs(pa-(phi0-b*sig**2/2)) < 1e-9
    db = 1e-3*b
    Eact = ((b+db)*phi_quad(b+db, phi0, sig)-(b-db)*phi_quad(b-db, phi0, sig))/(2*db)
    assert abs(Eact-(phi0-b*sig**2)) < 1e-7
    lnratio = b*(Eact-pa)
    assert abs(lnratio+(b*sig)**2/2) < 1e-5
    lnI = lambda V: b*V-b*phi_quad(b, phi0+rho2*V, np.sqrt(sig**2+rho3*V))
    ninv = (lnI(0.101)-lnI(0.099))/0.002/b
    assert abs(ninv-(1-rho2+rho3*b/2)) < 1e-7
    pc = phi_quad(b, phi0, sig, lo=-mcut)
    assert abs(pc-(phi0-b*sig**2/2-np.log(ndtr(mcut-b*sig)/ndtr(mcut))/b)) < 1e-9
    print(f"T={T:.0f} K: kT={1/b:.5f} eV, phi_ap={pa:.4f} eV, slope={Eact:.4f} eV, A_fit={Astar*np.exp(lnratio):.3g} A cm^-2 K^-2")
    print(f"   n={1/ninv:.4f}, phi_ap with cut-off={pc:.4f} eV")
print(f"cut-off temperature sigma/(m k) = {sig/(mcut*kB):.0f} K")
# skewed two-valued distribution at sigma/kT = 0.2: third cumulant gives the leading departure from
# the Gaussian law; at larger sigma/kT higher cumulants matter too
pw = np.array([0.2, 0.8]); dv = np.array([-2.0, 0.5])*sig; b = 0.2/sig
resid = -np.log(pw@np.exp(-b*dv))/b+b*(pw@dv**2)/2
assert abs(resid/(b*b*(pw@dv**3)/6)-1) < 0.03

# ---- disc patch: kernel, closed form, threshold
x_, y_, z_ = sy.symbols('x y z', positive=True)
K = z_/(x_**2+y_**2+z_**2)**sy.Rational(3, 2)
assert sy.simplify(sy.diff(K, x_, 2)+sy.diff(K, y_, 2)+sy.diff(K, z_, 2)) == 0
def dU_quad(z, D, R): return -D*quad(lambda r: r*z/(r*r+z*z)**1.5, 0, R, epsabs=1e-13, epsrel=1e-12)[0]
D, R, T = 0.30, 10.0, 300.
for kap in (0.05, 0.3, 0.7):
    o = minimize_scalar(lambda z: kap*D/R*z-dU_quad(z, D, R), bounds=(0.5, 60), method='bounded', options={'xatol': 1e-8})
    assert abs(o.fun-D*(1-(1-kap**(2/3))**1.5)) < 1e-9
for kap, pinched in ((0.9, True), (1.1, False)):
    prof = [-kap*D/R*z+dU_quad(z, D, R) for z in np.linspace(0.3, 30, 100)]
    assert (max(prof) > -D) == pinched
def disc(T, V, D, R):   # disc in the depletion parabola: saddle position, lowering, harmonic area
    kT, xi, psi, F, W, a = env(T, V)
    zs = brentq(lambda z: -F+z/eta+D*R*R/(z*z+R*R)**1.5, 0, 2*(D*R*R/F)**(1/3), xtol=1e-13)
    low = F*zs-zs*zs/(2*eta)+D*(1-zs/np.hypot(zs, R))
    return zs, low, 2*np.pi*kT/(1.5*D*R*R*zs/(zs*zs+R*R)**2.5)
def ninv_fd(lo, hi, h, kT): return 1+((hi[1]-lo[1])+kT*np.log(hi[2]/lo[2]))/(2*h)
kT, xi, psi, F, W, a = env(T, V0)
Rs = 0.5; Gs = (D*Rs**2/F)**(1/3)/W; gs = 3*(D*Rs**2/4)**(1/3)   # small patch: dipole limit
assert abs((1-disc(T, V0, D, Rs)[1]/(gs*a))/((F*Rs/D)**(2/3)/4+Gs/3)-1) < 0.1
assert abs(disc(T, V0, D, Rs)[2]/(4*np.pi*gs*kT/(9*a*a))-1) < 0.08
assert abs(ninv_fd(disc(T, V0-1e-3, D, Rs), disc(T, V0+1e-3, D, Rs), 1e-3, kT)-(1-Gs+2*kT/(3*psi))) < 3e-3

# ---- nonlinear Poisson-Boltzmann, finite volumes in (rho, z)
def grid(fine, top, grow, cap):
    g = list(np.arange(0, fine+1e-9, 0.5)); h = 0.5
    while g[-1] < top:
        h = min(h*grow, cap); g.append(g[-1]+h)
    return np.array(g)
rf, zn = grid(20, 600, 1.08, 60), grid(35, 500, 1.07, 8)
rc = (rf[1:]+rf[:-1])/2; Ar = (rf[1:]**2-rf[:-1]**2)/2; fr = rf[1:-1]/np.diff(rc)
Lr = sp.diags([fr, -(np.r_[fr, 0]+np.r_[0, fr]), fr], [-1, 0, 1])
iz = 1/np.diff(zn); Hz = (zn[2:]-zn[:-2])/2; zi = zn[1:-1]
Lz = sp.diags([iz[1:-1], -(iz[1:]+iz[:-1]), iz[1:-1]], [-1, 0, 1])
L = (sp.kron(sp.diags(Hz), Lr)+sp.kron(Lz, sp.diags(Ar))).tocsc(); vol = np.kron(Hz, Ar)
def poisson(V, Dp):
    kT, xi, psi, F, W, a = env(T, V); Ub = xi+V
    bc = np.zeros((len(zi), len(rc)))
    bc[0] = Ar*iz[0]*(phi0-Dp*(rc < R)); bc[-1] = Ar*iz[-1]*Ub
    U = np.repeat(Ub+(phi0-Ub)*np.clip(1-zi/W, 0, None)**2, len(rc))
    for it in range(40):
        e = np.exp(-(U-Ub)/kT)
        dU = spsolve((L-sp.diags(vol*e/(eta*kT))).tocsc(), -(L@U+bc.ravel()-vol*(1-e)/eta))
        U = np.maximum(U+dU, Ub-kT)
        if abs(dU).max() < 1e-10: break
    assert abs(dU).max() < 1e-10
    return U.reshape(len(zi), -1), np.exp(-(U-Ub)/kT)
def saddle(U):
    ax = CubicSpline(zi, U[:, 0]-(U[:, 1]-U[:, 0])/8)
    cur = CubicSpline(zi, 2*(U[:, 2]-U[:, 0])/(rc[2]**2-rc[0]**2))
    zs = brentq(ax.derivative(), 3, 60)
    return zs, phi0-float(ax(zs)), 2*np.pi*kT/float(cur(zs))
h = 0.03
U0, e0 = poisson(V0, 0.0); U1, e1 = poisson(V0, D)
Fnum = (phi0-U0[0, 0])/zi[0]+zi[0]/(2*eta)
assert abs(Fnum/F-1) < 5e-3          # dropping the -kT in psi would miss by 3 percent
sP, sD = saddle(U1), disc(T, V0, D, R)
assert abs(sP[1]-sD[1]) < 1.5e-3 and abs(sP[0]/sD[0]-1) < 0.02 and abs(sP[2]/sD[2]-1) < 0.04
lo, hi = saddle(poisson(V0-h, D)[0]), saddle(poisson(V0+h, D)[0])
slope = (lo[1]-hi[1])/(2*h)
assert abs(slope/(sD[0]/W)-1) < 0.03
nP = ninv_fd(lo, hi, h, kT); nD = ninv_fd(disc(T, V0-h, D, R), disc(T, V0+h, D, R), h, kT)
assert abs(nP-nD) < 4e-3 and nP < 1
dQ = 2*np.pi*np.sum(vol*(e0-e1)); dQm = -D*np.pi*R*R/F
assert abs(dQ/dQm-1) < 0.02
gam = 3*(D*R*R/4)**(1/3); zd = (D*R*R/F)**(1/3); Gam = zd/W; kap = F*R/D
Adip = 4*np.pi*gam*kT/(9*a*a)
print(f"(b) Delta={D} eV, R={R} nm, T={T:.0f} K: xi={xi:.4f} eV, psi={psi:.4f} eV, W={W:.1f} nm")
print(f"F={F*1e3:.4f} mV/nm (Poisson {Fnum*1e3:.4f}), Debye length={np.sqrt(eta*kT):.1f} nm")
print(f"kappa={kap:.4f}, linear-field pinch-off radius Delta/F={D/F:.1f} nm, Gamma={Gam:.4f}")
print(f"gamma={gam:.3f} V^(1/3) nm^(2/3), a={a:.5f} V^(2/3) nm^(-2/3)")
print(f"saddle z: dipole {zd:.2f}, disc+parabola {sD[0]:.2f}, Poisson {sP[0]:.2f} nm")
print(f"lowering: dipole {gam*a:.4f}, disc linear field {D*(1-(1-kap**(2/3))**1.5):.4f} eV")
print(f"lowering: disc+parabola {sD[1]:.4f}, Poisson {sP[1]:.4f} eV; saddle barrier {phi0-sP[1]:.4f} eV")
print(f"area: dipole {Adip:.0f}, disc {sD[2]:.0f}, Poisson {sP[2]:.0f}, geometric {np.pi*R*R:.0f} nm^2")
print(f"dphi_s/dV: Poisson {slope:.4f}, z_s/W {sD[0]/W:.4f}; area term 2kT/(3psi)={2*kT/(3*psi):.4f}")
print(f"patch n: dipole {1/(1-Gam+2*kT/(3*psi)):.4f}, disc {1/nD:.4f}, Poisson {1/nP:.4f}")
print(f"depleted-volume change: Poisson {dQ:.0f}, mean-barrier rule {dQm:.0f} nm^3")

# ---- trajectories in u = -z - z/(2r^3) (lengths zd, energies F zd); harmonic area 4 pi/(3 beta)
def acc(P):
    r2 = (P*P).sum(0); i3 = 1/(r2*np.sqrt(r2)); c5 = 1.5*P[2]*i3/r2
    A = -c5*P; A[2] += 1+i3/2
    return A
def ballistic(beta, rmax, n=12000, dt=0.005):
    rng = np.random.default_rng(1); rho = (np.arange(n)+0.5)*rmax/n
    P = np.array([rho, 0*rho, 1+0*rho]); Vv = rng.normal(size=(3, n))/np.sqrt(beta)
    Vv[2] = -np.sqrt(-2*np.log(1-rng.random(n))/beta)
    idx = np.arange(n); hit = np.zeros(n); A = acc(P)
    for st in range(4000):
        Vv = Vv+dt/2*A; P = P+dt*Vv; A = acc(P); Vv = Vv+dt/2*A
        metal = (P[2] <= 0) | ((P*P).sum(0) < 0.09); done = metal | (P[2] > 1)
        if done.any():
            hit[idx[metal]] = 1; k = ~done
            P, Vv, A, idx = P[:, k], Vv[:, k], A[:, k], idx[k]
            if idx.size == 0: break
    assert idx.size < 5
    w = 2*np.pi*rho*rmax*(np.exp(-beta*(0.5-0.5*(1+rho**2)**-1.5))*hit-np.exp(-1.5*beta))
    ref = 4*np.pi/(3*beta)
    return w.mean()/ref, np.sqrt(np.mean(np.diff(w)**2)/2/n)/ref
rc30, er30 = ballistic(30.0, 1.2); bex = F*zd/kT; rex, erx = ballistic(bex, 3.0)
assert abs(rc30-1) < 0.10            # anharmonic terms are O(1/beta), sampling noise about 1 percent
assert 0.5 < rex < 2.0
print(f"ballistic/harmonic area: {rc30:.2f}+-{er30:.2f} at F zd/kT=30; {rex:.2f}+-{erx:.2f} at {bex:.2f}")

# ---- half-Gaussian ensemble of pinched patches, all in the dipole limit
# (for finite discs this overstates the barrier lowering and n-1, most strongly at low T)
cden, sg = 1e9*1e-14, 3.5
def G_quad(T, V):
    kT, xi, psi, F, W, a = env(T, V)
    f = lambda g: cden*np.sqrt(2/np.pi)/sg*np.exp(-g*g/(2*sg*sg)+g*a/kT)*4*np.pi*g*kT/(9*a*a)
    return quad(f, 0, 70, points=[sg*sg*a/kT], epsabs=0, epsrel=1e-12, limit=200)[0]
print(f"(c) c={cden*1e14:.0e} cm^-2 (spacing {cden**-0.5:.0f} nm), s={sg} V^(1/3) nm^(2/3)")
pas, ns = [], []
for T in (200., 250., 300., 350.):
    kT, xi, psi, F, W, a = env(T, V0); s = sg*a; y = s/kT; G = G_quad(T, V0)
    Gf = cden*np.sqrt(2/np.pi)*4*np.pi*sg*kT/(9*a*a)*(1+y*np.sqrt(2*np.pi)*np.exp(y*y/2)*ndtr(y))
    Ga = 8*np.pi*cden*sg**2/(9*a)*np.exp(y*y/2)
    assert abs(G/Gf-1) < 1e-8 and abs(G/Ga-1) < 0.01
    ninv = 1+kT*np.log((1+G_quad(T, V0+1e-3))/(1+G_quad(T, V0-1e-3)))/2e-3
    f = G/(1+G)
    assert abs(ninv-(1-f*(s*s/(3*kT*psi)-kT/(3*psi)))) < 1e-3
    r3 = sg**2*(env(T, V0+1e-3)[5]**2-env(T, V0-1e-3)[5]**2)/2e-3
    assert abs(r3/(-2*s*s/(3*psi))-1) < 1e-4
    pas.append(phi0-kT*np.log(1+G)); ns.append(1/ninv)
    print(f"T={T:.0f} K: psi={psi:.4f} eV, sigma={s:.4f} eV, rho3={r3:.5f} V, T0={s*s/(3*kB*psi):.1f} K, G={G:.3f}")
    print(f"   f={f:.3f}, sigma^2/2kT={s*s/(2*kT):.4f} eV, phi_ap={pas[-1]:.4f} eV, n={ns[-1]:.4f}")
assert np.all(np.diff(pas) > 0) and np.all(np.diff(ns) < 0) and min(ns) > 1
kT, xi, psi, F, W, a = env(200., V0); gst = sg*sg*a/kT; D2 = 0.5; R2 = np.sqrt(4*(gst/3)**3/D2)
low2 = disc(200., V0, D2, R2)[1]
assert F*R2/D2 < 1 and 0.75*gst*a < low2 < gst*a
print(f"200 K dominant patch: gamma*={gst:.2f} V^(1/3) nm^(2/3), Gamma*={gst*a/(3*psi):.3f}, Delta={D2} eV, R={R2:.1f} nm")
print(f"   kappa={F*R2/D2:.3f}, lowering dipole {gst*a:.4f} eV, disc+parabola {low2:.4f} eV")
print("all assertions hold")
```

Printed output:

```
inputs: m=m_e, eps_r=12.0, N=1e+16 cm^-3, phi0=0.8 eV, V=0.2 V
A* = 120.17 A cm^-2 K^-2, eta = 66316 nm^2/V, Nc(300 K) = 2.509e+19 cm^-3
(a) sigma=0.06 eV, rho2=0.02, rho3=-0.004 V, cut-off m=3.0
T=100 K: kT=0.00862 eV, phi_ap=0.5911 eV, slope=0.3822 eV, A_fit=3.57e-09 A cm^-2 K^-2
   n=1.3371, phi_ap with cut-off=0.6790 eV
T=200 K: kT=0.01723 eV, phi_ap=0.6956 eV, slope=0.5911 eV, A_fit=0.281 A cm^-2 K^-2
   n=1.1575, phi_ap with cut-off=0.7154 eV
T=300 K: kT=0.02585 eV, phi_ap=0.7304 eV, slope=0.6607 eV, A_fit=8.13 A cm^-2 K^-2
   n=1.1079, phi_ap with cut-off=0.7377 eV
cut-off temperature sigma/(m k) = 232 K
(b) Delta=0.3 eV, R=10.0 nm, T=300 K: xi=0.2024 eV, psi=0.3718 eV, W=222.1 nm
F=3.3485 mV/nm (Poisson 3.3487), Debye length=41.4 nm
kappa=0.1116, linear-field pinch-off radius Delta/F=89.6 nm, Gamma=0.0935
gamma=5.872 V^(1/3) nm^(2/3), a=0.01776 V^(2/3) nm^(-2/3)
saddle z: dipole 20.77, disc+parabola 18.91, Poisson 18.92 nm
lowering: dipole 0.1043, disc linear field 0.0980 eV
lowering: disc+parabola 0.0954, Poisson 0.0954 eV; saddle barrier 0.7046 eV
area: dipole 672, disc 856, Poisson 857, geometric 314 nm^2
dphi_s/dV: Poisson 0.0854, z_s/W 0.0852; area term 2kT/(3psi)=0.0464
patch n: dipole 1.0495, disc 1.0374, Poisson 1.0375
depleted-volume change: Poisson -28114, mean-barrier rule -28146 nm^3
ballistic/harmonic area: 0.97+-0.01 at F zd/kT=30; 0.57+-0.02 at 2.69
(c) c=1e+09 cm^-2 (spacing 316 nm), s=3.5 V^(1/3) nm^(2/3)
T=200 K: psi=0.4583 eV, sigma=0.0667 eV, rho3=-0.00647 V, T0=37.5 K, G=31.888
   f=0.970, sigma^2/2kT=0.1289 eV, phi_ap=0.7398 eV, n=1.2044
T=250 K: psi=0.4157 eV, sigma=0.0645 eV, rho3=-0.00668 V, T0=38.8 K, G=1.648
   f=0.622, sigma^2/2kT=0.0967 eV, phi_ap=0.7790 eV, n=1.0937
T=300 K: psi=0.3718 eV, sigma=0.0622 eV, rho3=-0.00693 V, T0=40.2 K, G=0.348
   f=0.258, sigma^2/2kT=0.0748 eV, phi_ap=0.7923 eV, n=1.0294
T=350 K: psi=0.3268 eV, sigma=0.0596 eV, rho3=-0.00724 V, T0=42.0 K, G=0.142
   f=0.124, sigma^2/2kT=0.0588 eV, phi_ap=0.7960 eV, n=1.0111
200 K dominant patch: gamma*=13.54 V^(1/3) nm^(2/3), Gamma*=0.188, Delta=0.5 eV, R=27.1 nm
   kappa=0.202, lowering dipole 0.2579 eV, disc+parabola 0.2227 eV
all assertions hold
```
